**Bending of a plate by a tensile film: direction, amount and limits**

The program tests that a tensile film on one face of an initially flat, free plate lies on the concave side, with thin-film curvature κ = 6σh_f/(M_s h_s²). Here σ is the film stress with the plate held flat, h_f and h_s are the film and substrate thicknesses, and M_s is the substrate's biaxial modulus. An axisymmetric finite-element solution of a two-layer disc, made without plate assumptions, is asserted to agree with the general two-layer formula within 1 percent in four cases, with the rim raised on the film side each time. Layer equilibrium is asserted to give the same curvature and a positive sign over wide thickness and stiffness ratios, and no bending for equal films on both faces. For equal moduli the outer film face becomes compressive once the film is thicker than half the substrate, although the bending direction does not change. For 200 nm of nitride at 1 GPa on a 200 mm silicon wafer, the output shows a rim 63 µm above the centre. Energy minimisations confirm the formula for gravity sag and, for this wafer, the formula for the small loss of mean curvature caused by stretching. Gravity is the largest neglected effect printed, at 38 percent of the film's bow for a wafer resting on a ring at its rim.

## Check in Python

```python
"""
Result under test: a tensile film on one face of an initially flat, free plate
bends the plate so that the film lies on the CONCAVE side, with curvature
  kappa = 6 e Mf Ms hf hs (hs+hf)
          / (Ms^2 hs^4 + Mf^2 hf^4 + Mf Ms hf hs (4 hs^2 + 6 hs hf + 4 hf^2)),
and, for a thin film, kappa = 6 sigma hf / (Ms hs^2).
Symbols: hs, hf = substrate and film thickness; Ms, Mf = biaxial moduli E/(1-nu);
e = mismatch strain (elastic film strain while the plate is held flat, > 0 for
tension); sigma = Mf e; z points from the substrate mid-plane to the film;
kappa = w'' with w the upward deflection, so kappa > 0 means coated face concave.
"""
import numpy as np
from scipy.constants import g as gravity
from scipy.optimize import brentq, least_squares
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def curvature_formula(e, Mf, Ms, hf, hs):
    bottom = (Ms**2 * hs**4 + Mf**2 * hf**4
              + Mf * Ms * hf * hs * (4 * hs**2 + 6 * hs * hf + 4 * hf**2))
    return 6 * e * Mf * Ms * hf * hs * (hs + hf) / bottom


def layer_equilibrium(layers):
    """Layers (z_low, z_high, modulus, mismatch); strain = e0 - kappa z.
    Solves zero net force and zero net moment for (e0, kappa)."""
    A = sum(M * (b - a) for a, b, M, m in layers)
    B = sum(M * (b**2 - a**2) / 2 for a, b, M, m in layers)
    C = sum(M * (b**3 - a**3) / 3 for a, b, M, m in layers)
    F = sum(M * m * (b - a) for a, b, M, m in layers)
    G = sum(M * m * (b**2 - a**2) / 2 for a, b, M, m in layers)
    return np.linalg.solve([[A, -B], [B, -C]], [-F, -G])


def elastic_disc(film, ratio, radius=20.0, nu=0.25, n_r=60):
    """Axisymmetric elasticity, nine-node elements, no plate assumption.
    Units: hs = 1, Ms = 1, mismatch = 1. Film on top, all surfaces free."""
    z_edges = np.concatenate([np.linspace(-0.5, 0.5, 4),
                              0.5 + film * np.array([0.5, 1.0])])
    n_z = len(z_edges) - 1
    rows = 2 * n_z + 1
    dr = radius / n_r
    points, weights = np.polynomial.legendre.leggauss(3)
    shape = [np.array([x * (x - 1) / 2, 1 - x * x, x * (x + 1) / 2]) for x in points]
    slope = [np.array([x - 0.5, -2 * x, x + 0.5]) for x in points]
    n_dof = 2 * (2 * n_r + 1) * rows
    load = np.zeros(n_dof)
    I, J, V = [], [], []
    for iz in range(n_z):
        in_film = iz >= 3
        young = (1 - nu) * (ratio if in_film else 1.0)
        lam = young * nu / ((1 + nu) * (1 - 2 * nu))
        mu = young / (2 * (1 + nu))
        stiff = np.zeros((4, 4))
        stiff[:3, :3] = lam
        stiff[[0, 1, 2], [0, 1, 2]] += 2 * mu
        stiff[3, 3] = mu
        mismatch = np.array([1.0, 1.0, 0.0, 0.0]) * in_film
        dz = z_edges[iz + 1] - z_edges[iz]
        for ir in range(n_r):
            nodes = np.array([(2 * ir + a) * rows + 2 * iz + b
                              for a in range(3) for b in range(3)])
            dofs = np.column_stack([2 * nodes, 2 * nodes + 1]).ravel()
            k_el, f_el = np.zeros((18, 18)), np.zeros(18)
            for i in range(3):
                r = (ir + 0.5 + 0.5 * points[i]) * dr
                for j in range(3):
                    N = np.outer(shape[i], shape[j]).ravel()
                    N_r = np.outer(slope[i], shape[j]).ravel() * 2 / dr
                    N_z = np.outer(shape[i], slope[j]).ravel() * 2 / dz
                    B = np.zeros((4, 18))
                    B[0, 0::2], B[1, 0::2], B[2, 1::2] = N_r, N / r, N_z
                    B[3, 0::2], B[3, 1::2] = N_z, N_r
                    volume = weights[i] * weights[j] * r * dr * dz / 4
                    k_el += B.T @ stiff @ B * volume
                    f_el -= B.T @ stiff @ mismatch * volume
            I.append(np.repeat(dofs, 18))
            J.append(np.tile(dofs, 18))
            V.append(k_el.ravel())
            load[dofs] += f_el
    K = coo_matrix((np.concatenate(V), (np.concatenate(I), np.concatenate(J))),
                   shape=(n_dof, n_dof)).tocsc()
    fixed = np.append(2 * np.arange(rows), 1)   # no radial motion on the axis
    free = np.setdiff1d(np.arange(n_dof), fixed)
    u = np.zeros(n_dof)
    u[free] = spsolve(K[free][:, free], load[free])
    u = u.reshape(2 * n_r + 1, rows, 2)
    half = radius / 2
    kappa = 2 * (u[n_r, 0, 1] - u[0, 0, 1]) / half**2
    strain = u[n_r, :, 0] / half
    rim_lift = u[-1, 0, 1] - u[0, 0, 1]
    return kappa, rim_lift, strain[6], ratio * (strain[-1] + 1.0)


# ---- closed formula against layer equilibrium, and its sign, over wide ratios
for film in (1e-3, 0.03, 0.3, 1.0, 4.0, 30.0):
    for ratio in (0.01, 0.3, 1.0, 5.0, 100.0):
        _, k = layer_equilibrium([(-0.5, 0.5, 1.0, 0.0), (0.5, 0.5 + film, ratio, 1.0)])
        assert k > 0
        assert np.isclose(k, curvature_formula(1.0, ratio, 1.0, film, 1.0), rtol=1e-7)

# ---- full elasticity; 1 percent allows for the rim zone of a finite disc
print("Elastic disc, radius 20 hs; curvature in units of mismatch/hs")
for film, ratio in ((0.1, 2.0), (0.4, 1.0), (0.6, 1.0), (1.0, 0.3)):
    k_fem, lift, interface_strain, outer_stress = elastic_disc(film, ratio)
    k_formula = curvature_formula(1.0, ratio, 1.0, film, 1.0)
    assert lift > 0 and interface_strain < 0
    assert abs(k_fem / k_formula - 1) < 0.01
    if ratio == 1.0:
        predicted = (1 - 2 * film) / (1 + film)**2
        assert abs(outer_stress - predicted) < 0.01
        assert outer_stress * predicted > 0
    print(f" hf/hs={film:.1f} Mf/Ms={ratio:.1f}: elements {k_fem:.4f}, "
          f"formula {k_formula:.4f}, outer stress/sigma {outer_stress / ratio:+.3f}")


# ---- thick film of equal modulus: outer face may be compressive
def film_stresses(film):
    e0, k = layer_equilibrium([(-0.5, 0.5, 1.0, 0.0), (0.5, 0.5 + film, 1.0, 1.0)])
    return 1 + e0 - k * (0.5 + film / 2), 1 + e0 - k * (0.5 + film)


critical = brentq(lambda x: film_stresses(x)[1], 0.2, 0.9)
assert abs(critical - 0.5) < 1e-8
mean_equal, outer_equal = film_stresses(1.0)
assert mean_equal > 0 > outer_equal
print(f"Equal moduli: outer film face stress vanishes at hf/hs = {critical:.3f}")
print(f"Equal moduli, hf=hs: mean film stress/sigma = {mean_equal:+.3f}")
print(f"Equal moduli, hf=hs: outer face stress/sigma = {outer_equal:+.3f}")

# ---- worked example: nitride on a silicon wafer (rough typical values)
c11, c12, c44 = 166e9, 64e9, 80e9
density = 2330.0
hs, a = 725e-6, 0.100
hf, sigma = 200e-9, 1.0e9
E_film, nu_film = 250e9, 0.25
Mf = E_film / (1 - nu_film)
e = sigma / Mf
Ms = c11 + c12 - 2 * c12**2 / c11           # equal in-plane strains, no normal stress
compliance = np.linalg.inv(np.array([[c11, c12, c12], [c12, c11, c12], [c12, c12, c11]]))
s11, s12 = compliance[0, 0], compliance[0, 1]
shift = (s11 - s12 - 0.5 / c44) / 2
E100, nu100 = 1 / s11, -s12 / s11
E110, nu110 = 1 / (s11 - shift), -(s12 + shift) / (s11 - shift)
assert np.isclose(E100 / (1 - nu100), Ms) and np.isclose(E110 / (1 - nu110), Ms)

k_thin = 6 * sigma * hf / (Ms * hs**2)
k_full = curvature_formula(e, Mf, Ms, hf, hs)
t = hf / hs
e0, k_scaled = layer_equilibrium([(-0.5, 0.5, Ms, 0.0), (0.5, 0.5 + t, Mf, e)])
assert np.isclose(k_scaled / hs, k_full, rtol=1e-7)
assert abs(k_full / k_thin - 1) < 0.01
coated = Ms * (e0 - k_scaled / 2)
bare = Ms * (e0 + k_scaled / 2)
assert np.isclose(coated, -4 * sigma * t, rtol=0.01)
assert np.isclose(bare, 2 * sigma * t, rtol=0.01)
film_after = Mf * (e + e0 - k_scaled * (0.5 + t / 2))
_, k_two = layer_equilibrium([(-0.5 - t, -0.5, Mf, e), (-0.5, 0.5, Ms, 0.0),
                              (0.5, 0.5 + t, Mf, e)])
assert abs(k_two) < 1e-9 * k_scaled
bow = k_thin * a**2 / 2

print("Example inputs: silicon (001) wafer with tensile silicon nitride")
print(f" wafer thickness = {hs * 1e6:.0f} um, wafer radius = {a * 1e3:.0f} mm")
print(f" film thickness = {hf * 1e9:.0f} nm, film stress = {sigma / 1e9:.2f} GPa")
print(f" silicon c11, c12, c44 = {c11 / 1e9:.0f}, {c12 / 1e9:.0f}, {c44 / 1e9:.0f} GPa")
print(f" silicon density = {density:.0f} kg/m^3")
print(f" film E = {E_film / 1e9:.0f} GPa, film nu = {nu_film:.2f}")
print(f" biaxial modulus: silicon {Ms / 1e9:.1f} GPa, film {Mf / 1e9:.1f} GPa")
print("Example results")
print(f" mismatch strain = {e * 100:.3f} percent")
print(f" film force per width = {sigma * hf:.1f} N/m")
print(f" bending moment per width = {sigma * hf * hs / 2:.4f} N")
print(f" curvature, thin-film formula = {k_thin:.5f} 1/m")
print(f" radius of curvature = {1 / k_thin:.1f} m")
print(f" rim height above centre, film up = {bow * 1e6:.1f} um")
print(f" silicon stress at coated face = {coated / 1e6:+.3f} MPa")
print(f" silicon stress at bare face = {bare / 1e6:+.3f} MPa")
print(f" mean film stress after bending = {film_after / 1e9:.4f} GPa")

# ---- gravity: ring-supported wafer, formula against energy minimisation
x, wq = np.polynomial.legendre.leggauss(12)
rho, wq = (x + 1) / 2, wq / 2


def sag_factor_by_energy(nu):
    """Centre sag in units q a^4 / D from the energy of a ring-supported plate."""
    powers = np.array([2, 4, 6])
    kr = np.array([p * (p - 1) * rho**(p - 2) for p in powers])
    kt = np.array([p * rho**(p - 2) for p in powers])
    w = wq * rho
    K = (kr * w) @ kr.T + (kt * w) @ kt.T + nu * ((kr * w) @ kt.T + (kt * w) @ kr.T)
    f = np.array([np.sum(w * (rho**p - 1)) for p in powers])
    return -np.sum(np.linalg.solve(K, f))


sags = []
for young, nu in ((E100, nu100), (E110, nu110)):
    factor = (5 + nu) / (64 * (1 + nu))
    assert np.isclose(factor, sag_factor_by_energy(nu), rtol=1e-8)
    D = young * hs**3 / (12 * (1 - nu**2))
    sags.append(factor * density * gravity * hs * a**4 / D)

# ---- large deflection: stretching of the mid-plane, lengths scaled by hs and a
linear = k_thin * a**2 / hs
nu = nu100


def energy_roots(c):
    """Square roots of the energy terms: stretching, and bending plus film work."""
    A, U = c[:4], c[4:]
    p = 2 * np.arange(1, 5)
    slope = sum(A[i] * p[i] * rho**(p[i] - 1) for i in range(4))
    kr = sum(A[i] * p[i] * (p[i] - 1) * rho**(p[i] - 2) for i in range(4))
    er = sum(U[i] * (p[i] - 1) * rho**(p[i] - 2) for i in range(4)) + slope**2 / 2
    et = sum(U[i] * rho**(p[i] - 2) for i in range(4))
    br, bt = kr - linear, slope / rho - linear
    w = np.sqrt(wq * rho)
    plus, minus = np.sqrt((1 + nu) / 2) * w, np.sqrt((1 - nu) / 2) * w
    return np.concatenate([plus * (er + et), minus * (er - et),
                           plus * (br + bt) / np.sqrt(12), minus * (br - bt) / np.sqrt(12)])


start = np.zeros(8)
start[0] = linear / 2
best = least_squares(energy_roots, start, jac="3-point",
                     xtol=1e-14, ftol=1e-14, gtol=1e-14).x
slope_loss = 1 - np.sum(best[:4] * 2 * np.arange(1, 5)) / linear
bow_loss = 1 - np.sum(best[:4]) / (linear / 2)
S = linear / 4
K_cap = brentq(lambda k: k + (1 - nu) * k**3 - S, 0, S, xtol=1e-15)
cap_loss = 1 - K_cap / S
assert abs(slope_loss / cap_loss - 1) < 0.03   # next order in deflection is omitted

expansion_difference, temperature_change = 1e-6, 100.0
thermal = Mf * expansion_difference * temperature_change
assert thermal < sigma
print("Sizes of neglected effects for the same wafer")
print(f" finite film thickness changes curvature by {(k_full / k_thin - 1) * 100:+.3f} percent")
print(f" scaled deflection S = {S:.4f}")
print(f" large deflection lowers mean curvature by {cap_loss * 100:.3f} percent (formula)")
print(f" same from energy minimisation = {slope_loss * 100:.3f} percent")
print(f" large deflection lowers rim height by {bow_loss * 100:.3f} percent")
print(f" silicon E, nu along [100] = {E100 / 1e9:.1f} GPa, {nu100:.3f}")
print(f" silicon E, nu along [110] = {E110 / 1e9:.1f} GPa, {nu110:.3f}")
print(f" gravity sag on a rim ring, [100] constants = {sags[0] * 1e6:.1f} um")
print(f" gravity sag on a rim ring, [110] constants = {sags[1] * 1e6:.1f} um")
print(f" sag / film bow = {sags[0] / bow * 100:.0f} percent")
print(f" bow magnitude with gravity, film up = {(bow + sags[0]) * 1e6:.1f} um")
print(f" bow magnitude with gravity, film down = {(bow - sags[0]) * 1e6:.1f} um")
print(f" assumed expansion difference = {expansion_difference * 1e6:.1f} ppm/K")
print(f" film stress change over {temperature_change:.0f} K = {thermal / 1e6:.0f} MPa")
print(f" elastic energy stored in film = {sigma**2 * hf / Mf:.2f} J/m^2")
print("success")
```

Printed output:

```
Elastic disc, radius 20 hs; curvature in units of mismatch/hs
 hf/hs=0.1 Mf/Ms=2.0: elements 0.6845, formula 0.6845, outer stress/sigma +0.485
 hf/hs=0.4 Mf/Ms=1.0: elements 0.8746, formula 0.8746, outer stress/sigma +0.102
 hf/hs=0.6 Mf/Ms=1.0: elements 0.8789, formula 0.8789, outer stress/sigma -0.078
 hf/hs=1.0 Mf/Ms=0.3: elements 0.6805, formula 0.6805, outer stress/sigma -0.095
Equal moduli: outer film face stress vanishes at hf/hs = 0.500
Equal moduli, hf=hs: mean film stress/sigma = +0.125
Equal moduli, hf=hs: outer face stress/sigma = -0.250
Example inputs: silicon (001) wafer with tensile silicon nitride
 wafer thickness = 725 um, wafer radius = 100 mm
 film thickness = 200 nm, film stress = 1.00 GPa
 silicon c11, c12, c44 = 166, 64, 80 GPa
 silicon density = 2330 kg/m^3
 film E = 250 GPa, film nu = 0.25
 biaxial modulus: silicon 180.7 GPa, film 333.3 GPa
Example results
 mismatch strain = 0.300 percent
 film force per width = 200.0 N/m
 bending moment per width = 0.0725 N
 curvature, thin-film formula = 0.01264 1/m
 radius of curvature = 79.1 m
 rim height above centre, film up = 63.2 um
 silicon stress at coated face = -1.101 MPa
 silicon stress at bare face = +0.551 MPa
 mean film stress after bending = 0.9980 GPa
Sizes of neglected effects for the same wafer
 finite film thickness changes curvature by -0.176 percent
 scaled deflection S = 0.0436
 large deflection lowers mean curvature by 0.137 percent (formula)
 same from energy minimisation = 0.136 percent
 large deflection lowers rim height by 0.209 percent
 silicon E, nu along [100] = 130.4 GPa, 0.278
 silicon E, nu along [110] = 169.7 GPa, 0.061
 gravity sag on a rim ring, [100] constants = 23.8 um
 gravity sag on a rim ring, [110] constants = 22.8 um
 sag / film bow = 38 percent
 bow magnitude with gravity, film up = 87.0 um
 bow magnitude with gravity, film down = 39.4 um
 assumed expansion difference = 1.0 ppm/K
 film stress change over 100 K = 33 MPa
 elastic energy stored in film = 0.60 J/m^2
success
```
